# Density matrix cumulants from the logarithm of a Grassmann generating function: test program

```python
"""Density matrix cumulants from the logarithm of a Grassmann generating function.

Result under test: with G = <exp(sum a+_p eta_p) exp(sum etabar_q a_q)>, the
coefficients lambda_k of ln G (cumulants) rebuild the density matrices
gamma_k = <a+_p1..a+_pk a_qk..a_q1> through signed sums of products:
  gamma_2 = lambda_2 + det(gamma_1)
  gamma_3 = lambda_3 + [gamma_1 lambda_2] + det(gamma_1)
  gamma_4 = lambda_4 + [gamma_1 lambda_3] + [lambda_2 lambda_2]
            + [gamma_1 gamma_1 lambda_2] + det(gamma_1)
Brackets are antisymmetrized sums over distinct terms. Tensors are stored as
matrices over ascending index sets. Energies in hartree inside, eV in print.
"""
import math
from functools import lru_cache
from itertools import combinations, permutations

import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, fci

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10

_numbers = np.arange(1 << 16)
POPCOUNT = sum((_numbers >> b) & 1 for b in range(16))
SIGN = 1 - 2 * (POPCOUNT % 2)


def ladder(vec, mode, create):
    """Apply a fermionic creation or annihilation operator to a Fock vector."""
    idx = np.arange(len(vec))
    source = idx[((idx >> mode) & 1) == (0 if create else 1)]
    out = np.zeros_like(vec)
    out[source ^ (1 << mode)] = SIGN[source & ((1 << mode) - 1)] * vec[source]
    return out


@lru_cache(None)
def index_sets(modes, k):
    return list(combinations(range(modes), k))


@lru_cache(None)
def positions_of(modes, k):
    return {s: i for i, s in enumerate(index_sets(modes, k))}


def density_matrices(ensemble, modes, kmax=4):
    """Reduced density matrices from their definition as expectation values."""
    gammas = {}
    for k in range(1, kmax + 1):
        total = 0
        for weight, psi in ensemble:
            rows = []
            for s in index_sets(modes, k):
                v = psi
                for q in s:
                    v = ladder(v, q, False)
                rows.append(v)
            rows = np.array(rows)
            total = total + weight * (rows.conj() @ rows.T)
        gammas[k] = total
    return gammas


def generating_function(ensemble, modes):
    """G from its operator definition; Grassmann generators are represented by
    creation operators of extra modes that precede the physical modes."""
    shift = 2 * modes
    total = 0
    for weight, psi in ensemble:
        vec = np.zeros(1 << (3 * modes), complex)
        vec[np.arange(1 << modes) << shift] = psi
        for creating in (False, True):
            term = vec.copy()
            for n in range(1, modes + 1):
                new = np.zeros_like(term)
                for p in range(modes):
                    if creating:    # a+_p eta_p
                        new += ladder(ladder(term, p, True), shift + p, True)
                    else:           # etabar_p a_p
                        new += ladder(ladder(term, shift + p, False),
                                      modes + p, True)
                term = new / n
                vec = vec + term
        total = total + weight * (psi.conj() @ vec.reshape(1 << modes, -1))
    return total


def monomial_masks(modes, k):
    m = np.array([sum(1 << p for p in s) for s in index_sets(modes, k)])
    return m[:, None] | (m[None, :] << modes)


def pair_phase(k):
    """Sign from sorting the pairs eta etabar into all eta, then all etabar."""
    return (-1) ** (k * (k - 1) // 2)


def to_grassmann(tensors, modes):
    vec = np.zeros(4 ** modes, tensors[1].dtype)
    for k, t in tensors.items():
        vec[monomial_masks(modes, k)] = pair_phase(k) * t
    return vec


def grassmann_product(x, y):
    """Product of two elements without constant term, kept up to four pairs."""
    out = np.zeros_like(x)
    pop = POPCOUNT[:len(x)]
    ys = np.flatnonzero((y != 0) & (pop <= 6))
    for a in np.flatnonzero((x != 0) & (pop <= 6)):
        a = int(a)
        lower = 0
        for i in range(16):
            if (a >> i) & 1:
                lower ^= (1 << i) - 1
        b = ys[(ys & a) == 0]
        out[a | b] += x[a] * y[b] * SIGN[b & lower]
    out[pop > 8] = 0
    return out


def cumulants(grassmann_vec, modes):
    """Cumulants of rank 1 to 4 from the logarithm series of G."""
    x = grassmann_vec.copy()
    x[0] = 0
    x[POPCOUNT[:len(x)] > 8] = 0
    log, power = x.copy(), x
    for n in range(2, 5):
        power = grassmann_product(x, power)
        log = log + (-1) ** (n + 1) * power / n
    return {k: pair_phase(k) * log[monomial_masks(modes, k)]
            for k in range(1, 5)}


def splits(P, Q, size):
    """All choices of upper and lower positions with their Laplace sign."""
    k = len(P)
    for A in combinations(range(k), size):
        restA = tuple(P[i] for i in range(k) if i not in A)
        for B in combinations(range(k), size):
            restB = tuple(Q[i] for i in range(k) if i not in B)
            yield (A, (-1) ** (sum(A) + sum(B)), tuple(P[i] for i in A),
                   tuple(Q[i] for i in B), restA, restB)


def decomposition(lam, modes, P, Q):
    """Contribution of every class of terms to one density matrix element."""
    g, k = lam[1], len(P)

    def el(U, L):
        pos = positions_of(modes, len(U))
        return lam[len(U)][pos[U], pos[L]]

    parts = {"det g1": np.linalg.det(g[np.ix_(P, Q)])}
    if k == 3:
        parts["g1 l2"] = sum(s * el(u, l) * el(ru, rl)
                             for _, s, u, l, ru, rl in splits(P, Q, 1))
    if k == 4:
        two = list(splits(P, Q, 2))
        parts["g1 g1 l2"] = sum(
            s * (g[u[0], l[0]] * g[u[1], l[1]] - g[u[0], l[1]] * g[u[1], l[0]])
            * el(ru, rl) for _, s, u, l, ru, rl in two)
        parts["l2 l2"] = sum(s * el(u, l) * el(ru, rl)
                             for A, s, u, l, ru, rl in two if A[0] == 0)
        parts["g1 l3"] = sum(s * el(u, l) * el(ru, rl)
                             for _, s, u, l, ru, rl in splits(P, Q, 1))
    parts["l%d" % k] = el(P, Q)
    return parts


def largest_decomposition_error(gam, lam, modes):
    worst = 0.0
    for k in (2, 3, 4):
        sets = index_sets(modes, k)
        for i, P in enumerate(sets):
            for j, Q in enumerate(sets):
                rebuilt = sum(decomposition(lam, modes, P, Q).values())
                worst = max(worst, abs(rebuilt - gam[k][i, j]))
    return worst


def contracted_pair_cumulant(lam2, modes):
    full = np.zeros((modes,) * 4, lam2.dtype)
    for i, (p, r) in enumerate(index_sets(modes, 2)):
        for j, (q, s) in enumerate(index_sets(modes, 2)):
            v = lam2[i, j]
            full[p, r, q, s] = full[r, p, s, q] = v
            full[r, p, q, s] = full[p, r, s, q] = -v
    return np.einsum("prqr->pq", full)


def count_terms(blocks):
    """Distinct products found by running through all index permutations."""
    k, seen = sum(blocks), set()
    for up in permutations(range(k)):
        for lo in permutations(range(k)):
            start, factors = 0, []
            for b in blocks:
                factors.append((frozenset(up[start:start + b]),
                                frozenset(lo[start:start + b])))
                start += b
            seen.add(frozenset(factors))
    return len(seen)


# ---- number of distinct terms in each class -------------------------------
classes = {2: [(2,), (1, 1)], 3: [(3,), (1, 2), (1, 1, 1)],
           4: [(4,), (1, 3), (2, 2), (1, 1, 2), (1, 1, 1, 1)]}
for k, block_list in classes.items():
    counts = [count_terms(b) for b in block_list]
    for b, n in zip(block_list, counts):
        denominator = math.prod(math.factorial(s) ** 2 for s in b)
        denominator *= math.prod(math.factorial(b.count(s)) for s in set(b))
        assert n * denominator == math.factorial(k) ** 2
    print(f"terms in gamma_{k}, classes {block_list}: {counts}, sum {sum(counts)}")

# ---- random complex ensemble with fluctuating particle number -------------
rng = np.random.default_rng(7)
M = 5
ensemble = []
for number, weight in zip((2, 3, 4, 5), (0.2, 0.3, 0.3, 0.2)):
    psi = rng.normal(size=1 << M) + 1j * rng.normal(size=1 << M)
    psi[POPCOUNT[:1 << M] != number] = 0
    ensemble.append((weight, psi / np.linalg.norm(psi)))
G = generating_function(ensemble, M)
gam = density_matrices(ensemble, M, kmax=5)
expected = to_grassmann(gam, M)
expected[0] = 1
error_G = np.max(np.abs(G - expected))
assert error_G < 1e-12
lam = cumulants(G, M)
error_random = largest_decomposition_error(gam, lam, M)
assert error_random < 1e-12
violation = np.max(np.abs(contracted_pair_cumulant(lam[2], M)
                          - (gam[1] @ gam[1] - gam[1])))
assert violation > 1e-3     # the sum rule needs a sharp particle number
print(f"random ensemble: error of G expansion {error_G:.1e}, "
      f"of decompositions {error_random:.1e}")
print(f"random ensemble: sum-rule violation by number fluctuation {violation:.3f}")


# ---- hydrogen: full CI in STO-3G with orthogonalized site orbitals --------
def hydrogen(z_angstrom):
    mol = gto.M(atom=[("H", (0, 0, z / BOHR_ANGSTROM)) for z in z_angstrom],
                basis="sto-3g", unit="Bohr", verbose=0)
    s, U = np.linalg.eigh(mol.intor("int1e_ovlp"))
    X = U @ np.diag(s ** -0.5) @ U.T
    h = X @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ X
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), X, X, X, X,
                    optimize=True)
    energy, ci = fci.direct_spin1.kernel(h, eri, 4, (2, 2))
    ci = np.asarray(ci).reshape(6, 6)
    assert abs(fci.spin_op.spin_square(ci, 4, (2, 2))[0]) < 1e-8
    strings = [int(x) for x in fci.cistring.make_strings(range(4), 2)]
    psi = np.zeros(256)
    for i, a in enumerate(strings):
        for j, b in enumerate(strings):
            psi[a | (b << 4)] = ci[i, j]
    return mol, X, h, eri, energy + mol.energy_nuc(), psi


def pair_integrals(eri):
    """<pr||qs> over ascending spin-orbital pairs (0-3 alpha, 4-7 beta)."""
    def direct(p, r, q, s):
        same = p // 4 == q // 4 and r // 4 == s // 4
        return eri[p % 4, q % 4, r % 4, s % 4] if same else 0.0
    pairs = index_sets(8, 2)
    return np.array([[direct(p, r, q, s) - direct(p, r, s, q)
                      for q, s in pairs] for p, r in pairs])


def one_electron_energy(h, g1):
    return np.sum(h * (g1[:4, :4] + g1[4:, 4:]))


neel = {2: (0, 5), 3: (0, 2, 5), 4: (0, 2, 5, 7)}
names = {0: "1a", 2: "3a", 5: "2b", 7: "4b"}
for spacing in (1.0, 2.0):
    mol, X, h, eri, e_fci, psi = hydrogen([spacing * i for i in range(4)])
    V = pair_integrals(eri)
    gam = density_matrices([(1.0, psi)], 8)
    lam = cumulants(to_grassmann(gam, 8), 8)
    for k in range(1, 5):
        assert abs(np.trace(gam[k]) - math.comb(4, k)) < 1e-10
    e_from_rdm = (mol.energy_nuc() + one_electron_energy(h, gam[1])
                  + np.sum(V * gam[2]))
    assert abs(e_from_rdm - e_fci) < 1e-9
    assert np.allclose(contracted_pair_cumulant(lam[2], 8),
                       gam[1] @ gam[1] - gam[1], atol=1e-10)

    Da, Db = gam[1][:4, :4], gam[1][4:, 4:]
    D = Da + Db
    e_mean = (mol.energy_nuc() + np.sum(h * D)
              + 0.5 * np.einsum("pq,rs,pqrs", D, D, eri)
              - 0.5 * sum(np.einsum("ps,rq,pqrs", d, d, eri) for d in (Da, Db)))
    e_cum = np.sum(V * lam[2])
    assert abs(e_mean + e_cum - e_fci) < 1e-9

    # Hartree-Fock determinant: all higher cumulants must vanish
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    e_rhf = mf.kernel()
    assert mf.converged and e_fci < e_rhf
    C = np.linalg.solve(X, mf.mo_coeff[:, mf.mo_occ > 0])
    det = np.zeros(256)
    det[0] = 1
    for spin in (1, 0):
        for i in range(2):
            det = sum(C[p, i] * ladder(det, p + 4 * spin, True) for p in range(4))
    gdet = density_matrices([(1.0, det)], 8)
    ldet = cumulants(to_grassmann(gdet, 8), 8)
    e_det = (mol.energy_nuc() + one_electron_energy(h, gdet[1])
             + np.sum(V * gdet[2]))
    assert abs(e_det - e_rhf) < 1e-8
    det_max = max(np.max(np.abs(ldet[k])) for k in (2, 3, 4))
    assert det_max < 1e-10

    print(f"--- H4 chain, spacing {spacing:.1f} angstrom, FCI/STO-3G ---")
    print(f"E_FCI {e_fci * HARTREE_EV:.4f} eV, E_RHF {e_rhf * HARTREE_EV:.4f} eV, "
          f"difference {(e_fci - e_rhf) * HARTREE_EV:.4f} eV")
    print(f"mean-field part with FCI gamma_1 {e_mean * HARTREE_EV:.4f} eV")
    print(f"cumulant energy {e_cum * HARTREE_EV:.4f} eV = {e_cum:.6f} hartree")
    print("Frobenius norms over ascending sets, gamma_1..4:",
          " ".join(f"{np.linalg.norm(gam[k]):.4f}" for k in range(1, 5)))
    print("Frobenius norms over ascending sets, lambda_2..4:",
          " ".join(f"{np.linalg.norm(lam[k]):.4f}" for k in range(2, 5)))
    print(f"largest cumulant element of the RHF determinant {det_max:.1e}")
    g = gam[1]
    print("gamma_1 diagonal 1a 3a 2b 4b:",
          " ".join(f"{g[p, p]:.5f}" for p in neel[4]),
          f"; 1a-3a {g[0, 2]:.5f}, 2b-4b {g[5, 7]:.5f}")
    print("lambda_2 diagonal:", ", ".join(
        f"{names[p]}{names[q]} "
        f"{lam[2][positions_of(8, 2)[p, q], positions_of(8, 2)[p, q]]:.5f}"
        for p, q in combinations(neel[4], 2)))
    for k, P in neel.items():
        parts = decomposition(lam, 8, P, P)
        i = positions_of(8, k)[P]
        assert abs(sum(parts.values()) - gam[k][i, i]) < 1e-10
        print(f"gamma_{k}({' '.join(names[p] for p in P)}) = {gam[k][i, i]:.5f}:",
              ", ".join(f"{n} {v:.5f}" for n, v in parts.items()))
    configuration = sum(1 << p for p in neel[4])
    assert abs(psi[configuration] ** 2 - sum(parts.values())) < 1e-10

error_h4 = largest_decomposition_error(gam, lam, 8)
assert error_h4 < 1e-10
print(f"H4 at {spacing:.1f} angstrom: largest error over all elements {error_h4:.1e}")

# ---- two distant H2 molecules: additivity ---------------------------------
bond, distance = 1.0, 100.0
psi = hydrogen([0.0, bond, distance, distance + bond])[-1]
gam = density_matrices([(1.0, psi)], 8)
lam = cumulants(to_grassmann(gam, 8), 8)
print(f"--- two H2, bond {bond:.1f} angstrom, {distance:.0f} angstrom apart ---")
for k in (2, 3, 4):
    sets = index_sets(8, k)
    mixed = np.array([[len({(p % 4) // 2 for p in P + Q}) == 2 for Q in sets]
                      for P in sets])
    g_mixed = np.max(np.abs(gam[k][mixed]))
    l_mixed = np.max(np.abs(lam[k][mixed]))
    # residual: dipole coupling of the molecules, of order 1e-7 at this distance
    assert g_mixed > 0.05 and l_mixed < 1e-5
    print(f"largest intermolecular element: gamma_{k} {g_mixed:.4f}, "
          f"lambda_{k} {l_mixed:.1e}")
inside = [i for i, s in enumerate(index_sets(8, 3)) if set(s) <= {0, 1, 4, 5}]
g3 = np.max(np.abs(gam[3][np.ix_(inside, inside)]))
l3 = np.max(np.abs(lam[3][np.ix_(inside, inside)]))
assert g3 < 1e-10 and l3 > 1e-3
print(f"inside one H2: largest gamma_3 {g3:.1e}, largest lambda_3 {l3:.5f}")

print("ALL CHECKS PASSED")
```

It prints:

```
terms in gamma_2, classes [(2,), (1, 1)]: [1, 2], sum 3
terms in gamma_3, classes [(3,), (1, 2), (1, 1, 1)]: [1, 9, 6], sum 16
terms in gamma_4, classes [(4,), (1, 3), (2, 2), (1, 1, 2), (1, 1, 1, 1)]: [1, 16, 18, 72, 24], sum 131
random ensemble: error of G expansion 1.1e-16, of decompositions 1.7e-15
random ensemble: sum-rule violation by number fluctuation 0.352
--- H4 chain, spacing 1.0 angstrom, FCI/STO-3G ---
E_FCI -58.9504 eV, E_RHF -57.1043 eV, difference -1.8461 eV
mean-field part with FCI gamma_1 -54.1213 eV
cumulant energy -4.8291 eV = -0.177468 hartree
Frobenius norms over ascending sets, gamma_1..4: 1.9377 2.3488 1.9377 1.0000
Frobenius norms over ascending sets, lambda_2..4: 0.3672 0.0910 0.0195
largest cumulant element of the RHF determinant 1.1e-15
gamma_1 diagonal 1a 3a 2b 4b: 0.51057 0.48943 0.48943 0.51057 ; 1a-3a 0.00343, 2b-4b 0.00343
lambda_2 diagonal: 1a3a 0.01620, 1a2b 0.06665, 1a4b 0.03514, 3a2b 0.00834, 3a4b 0.06665, 2b4b 0.01620
gamma_2(1a 2b) = 0.31653: det g1 0.24989, l2 0.06665
gamma_3(1a 3a 2b) = 0.16709: det g1 0.12230, g1 l2 0.04479, l3 0.00000
gamma_4(1a 3a 2b 4b) = 0.12009: det g1 0.06244, g1 g1 l2 0.05219, l2 l2 0.00536, g1 l3 0.00008, l4 0.00002
--- H4 chain, spacing 2.0 angstrom, FCI/STO-3G ---
E_FCI -51.6412 eV, E_RHF -42.8747 eV, difference -8.7665 eV
mean-field part with FCI gamma_1 -33.2984 eV
cumulant energy -18.3429 eV = -0.674088 hartree
Frobenius norms over ascending sets, gamma_1..4: 1.5351 1.8273 1.5351 1.0000
Frobenius norms over ascending sets, lambda_2..4: 1.1470 0.2798 0.4207
largest cumulant element of the RHF determinant 4.4e-16
gamma_1 diagonal 1a 3a 2b 4b: 0.50014 0.49986 0.49986 0.50014 ; 1a-3a -0.00073, 2b-4b -0.00073
lambda_2 diagonal: 1a3a 0.05346, 1a2b 0.20297, 1a4b 0.07847, 3a2b 0.06781, 3a4b 0.20297, 2b4b 0.05346
gamma_2(1a 2b) = 0.45297: det g1 0.25000, l2 0.20297
gamma_3(1a 3a 2b) = 0.28709: det g1 0.12497, g1 l2 0.16210, l3 0.00003
gamma_4(1a 3a 2b 4b) = 0.27674: det g1 0.06250, g1 g1 l2 0.16477, l2 l2 0.04946, g1 l3 0.00002, l4 -0.00001
H4 at 2.0 angstrom: largest error over all elements 3.9e-16
--- two H2, bond 1.0 angstrom, 100 angstrom apart ---
largest intermolecular element: gamma_2 0.2500, lambda_2 1.0e-07
largest intermolecular element: gamma_3 0.1681, lambda_3 2.5e-08
largest intermolecular element: gamma_4 0.1131, lambda_4 6.2e-09
inside one H2: largest gamma_3 8.7e-33, largest lambda_3 0.02796
ALL CHECKS PASSED
```
